**Two electrons in a parabolic dot: the exact singlet at ω = 1**

In effective atomic units, two electrons in a two-dimensional parabolic dot of frequency ω = 1 have ground energy 3 and relative wavefunction (1 + r) exp(−r²/4), where r is their separation. The program matches powers symbolically and asserts that a degree-one factor requires slope 1, ω = 1 and relative energy 2. It also applies the full four-coordinate Hamiltonian by finite differences, and the local energy stays within 6.6 × 10⁻⁶ of 3 at the sampled points. A separate radial diagonalization gives a total energy of 3.000000 and a singlet–triplet gap of 0.5965 effective hartree. Further assertions compare the closed-form averages, the virial relation and the response to ω with numerical values, and test the ground-state identity on one trial function. For a GaAs dot with rough typical parameters, the output gives a singlet energy of about 32.9 meV and a gap of 6.54 meV. The program then estimates the effects of thickness, a flattening potential, band mass, dielectric constant, shape, tunnelling and temperature. Finite thickness lowers the singlet by 0.73 meV and widens the gap to 7.14 meV.

## Numerical verification

```python
"""Two interacting electrons in a two-dimensional parabolic quantum dot.

Result under test: in effective atomic units (energy Ha*, length a*), with
H = sum_i(-lap_i/2 + omega^2 rho_i^2/2) + 1/r12 and omega = 1, the ground state
is a singlet of total energy 3 with relative function (1 + r) exp(-r^2/4).
r = |r1 - r2| is the separation, R = (r1 + r2)/2 the centre of mass, and
m the angular momentum of relative motion (even: singlet, odd: triplet).
The relative Hamiltonian is -lap_r + omega^2 r^2/4 + 1/r.
The example is a GaAs dot in AlGaAs with rough typical parameters.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import legendre as leg
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq


def coulomb(r):
    return 1.0 / r


def solve_relative(omega, m, interaction, size=44):
    """Variational radial solution in the basis r^m times Legendre polynomials.

    Returns energies, nodes, weights (including the factor r), lowest function."""
    r_max = 14.0 / np.sqrt(omega)
    x, w = leg.leggauss(300)
    r = r_max * (x + 1) / 2
    weight = w * r_max / 2 * r
    poly = leg.legvander(x, size - 1)
    dpoly = leg.legval(x, leg.legder(np.eye(size))).T * 2 / r_max
    front = ((r / r_max) ** m)[:, None]
    basis = front * poly
    slope = front * dpoly + m * front / r[:, None] * poly
    potential = m**2 / r**2 + omega**2 * r**2 / 4 + interaction(r)
    ham = slope.T @ (weight[:, None] * slope)
    ham += basis.T @ ((weight * potential)[:, None] * basis)
    overlap = basis.T @ (weight[:, None] * basis)
    energies, vectors = eigh(ham, overlap)
    return energies, r, weight, basis @ vectors[:, 0]


# Symbolic matching: which omega, slope a and energy allow a degree-one factor?
rs, a_s, w_s, e_s = sp.symbols("r a omega E", positive=True)
gauss = sp.exp(-w_s * rs**2 / 4)
trial = (1 + a_s * rs) * gauss
lap = sp.diff(rs * sp.diff(trial, rs), rs) / rs
residual = -lap + (w_s**2 * rs**2 / 4 + 1 / rs - e_s) * trial
residual = sp.expand(sp.simplify(residual * rs / gauss))
matches = sp.solve(sp.Poly(residual, rs).coeffs(), [a_s, w_s, e_s], dict=True)
assert len(matches) == 1
assert matches[0] == {a_s: 1, w_s: 1, e_s: 2}


# Local energy of the full Hamiltonian in the four Cartesian coordinates.
def full_function(q):
    r12 = np.hypot(q[:, 0] - q[:, 2], q[:, 1] - q[:, 3])
    return (1 + r12) * np.exp(-np.sum(q**2, axis=1) / 2)


rng = np.random.default_rng(7)
points = rng.uniform(-1.5, 1.5, (400, 4))
sep = np.hypot(points[:, 0] - points[:, 2], points[:, 1] - points[:, 3])
points, sep = points[sep > 0.3], sep[sep > 0.3]
h = 1e-3
centre = full_function(points)
laplacian = np.zeros(len(points))
for axis in range(4):
    step = np.zeros(4)
    step[axis] = h
    laplacian += (full_function(points + step) + full_function(points - step)
                  - 2 * centre) / h**2
local_energy = (-laplacian / (2 * centre) + np.sum(points**2, axis=1) / 2
                + 1 / sep)
local_error = np.max(np.abs(local_energy - 3))
assert local_error < 1e-3  # finite-difference error near small separations

# Checks of the radial solver on levels known independently.
for m in range(3):
    free = solve_relative(1.0, m, lambda r: 0 * r)[0]
    assert abs(free[0] - (1 + m)) < 1e-7
assert abs(solve_relative(1 / 3, 1, coulomb)[0][0] - 1) < 1e-7

# Diagonalization at omega = 1.
levels, r, weight, u_num = solve_relative(1.0, 0, coulomb)
norm = 3 + np.sqrt(2 * np.pi)
u_exact = (1 + r) * np.exp(-r**2 / 4) / np.sqrt(norm)
u_num = u_num * np.sign(np.sum(weight * u_num * u_exact))
assert abs(levels[0] - 2) < 1e-7
assert np.max(np.abs(u_num - u_exact)) < 1e-5
levels_1, r_1, weight_1, u_1 = solve_relative(1.0, 1, coulomb)
levels_2 = solve_relative(1.0, 2, coulomb)[0]
assert levels[0] < levels_1[0] < levels_2[0]
assert abs(solve_relative(1.0, 1, coulomb, 36)[0][0] - levels_1[0]) < 1e-6
total = 1 + levels[0]
gap = levels_1[0] - levels[0]

# Closed-form means against the numerically diagonalized state.
root = np.sqrt(2 * np.pi)
mean_inv = (2 + root) / norm
mean_r = (4 + 2 * root) / norm
mean_r2 = (10 + 3 * root) / norm
for power, value in ((-1, mean_inv), (1, mean_r), (2, mean_r2)):
    assert abs(np.sum(weight * u_num**2 * r**power) - value) < 1e-6
slope_exact = (1 - r * (1 + r) / 2) * np.exp(-r**2 / 4) / np.sqrt(norm)
kin_rel = np.sum(weight * slope_exact**2)
assert abs(2 * kin_rel - (mean_r2 / 2 - mean_inv)) < 1e-9
assert abs(kin_rel + mean_r2 / 4 + mean_inv - levels[0]) < 1e-7
contact = 1 / norm
free_state = solve_relative(1.0, 0, lambda r: 0 * r)[3]
assert abs((u_num[0] / free_state[0]) ** 2 - contact) < 1e-3  # node near r = 0

# First-order energy: the Coulomb mean in the noninteracting state.
free_inv = np.sum(weight * free_state**2 / r)
free_r = np.sum(weight * free_state**2 * r)
assert abs(free_inv - np.sqrt(np.pi / 2)) < 1e-6
assert 2 + free_inv > total

# Ground-state identity for a trial function psi = u0 f.
left = quad(lambda s: s * np.exp(-2 * s**2 / 3)
            * (4 * s**2 / 9 + s**2 / 4 - 2) + np.exp(-2 * s**2 / 3), 0, 14)[0]
right = quad(lambda s: s * np.exp(-2 * s**2 / 3)
             * (s / 6 + 1 / (1 + s)) ** 2, 0, 14)[0]
assert right > 0 and abs(left - right) < 1e-7

# Averages over one electron's position, rho^2 = R^2 + r^2/4 + R r cos(angle).
x_cm, w_cm = leg.leggauss(60)
R = 2.5 * (x_cm + 1)
prob_R = w_cm * R * np.exp(-2 * R**2)
prob_R /= prob_R.sum()
prob_r = weight * u_exact**2
angle = 2 * np.pi * np.arange(32) / 32
rho2 = (R[:, None, None] ** 2 + r[None, :, None] ** 2 / 4
        + R[:, None, None] * r[None, :, None] * np.cos(angle))


def one_electron_mean(values):
    return np.einsum("i,j,ij->", prob_R, prob_r, values.mean(axis=2))


mean_rho2 = one_electron_mean(rho2)
assert abs(mean_rho2 - (0.5 + mean_r2 / 4)) < 1e-7


def total_energy(omega):
    return omega + solve_relative(omega, 0, coulomb)[0][0]


derivative = (total_energy(1.01) - total_energy(0.99)) / 0.02
assert abs(derivative - 2 * mean_rho2) < 1e-3

# GaAs dot in AlGaAs: rough typical inputs.
mass, eps, eps_barrier = 0.067, 12.9, 12.0
height, offset, band_gap = 7.0, 250.0, 1520.0  # nm, meV, meV
barrier_width, stiffness_asym = 20.0, 0.10     # nm, fraction
hartree = const.physical_constants["Hartree energy in eV"][0] * 1e3
bohr = const.physical_constants["Bohr radius"][0] * 1e9
ha = hartree * mass / eps**2
length = bohr * eps / mass
kin_unit = const.hbar**2 / (2 * const.m_e * mass) / const.e * 1e21  # meV nm^2
assert abs(2 * kin_unit / length**2 / ha - 1) < 1e-6

# Vertical finite well on a grid, checked against wave matching.
dz = 0.05
z = (np.arange(560) - 279.5) * dz
diag = 2 * kin_unit / dz**2 + np.where(np.abs(z) < height / 2, 0.0, offset)
off = -kin_unit / dz**2 * np.ones(len(z) - 1)
well_levels, well_states = eigh_tridiagonal(diag, off, select="i",
                                            select_range=(0, 1))


def matching(energy):
    k = np.sqrt(energy / kin_unit)
    return k * np.tan(k * height / 2) - np.sqrt((offset - energy) / kin_unit)


top = min(offset, kin_unit * (np.pi / height) ** 2) * 0.9999
assert abs(brentq(matching, 1e-3, top) - well_levels[0]) < 0.2
e_vertical = well_levels[0]

# Finite thickness: repulsion averaged over both vertical densities.
density = well_states[:, 0] ** 2
pair = np.correlate(density, density, "full")
lag = np.arange(-len(z) + 1, len(z)) * dz / length
cell = dz / length


def soft(r):
    upper = np.arcsinh((lag[None, :] + cell / 2) / r[:, None])
    lower = np.arcsinh((lag[None, :] - cell / 2) / r[:, None])
    return (upper - lower) @ pair / cell


soft_0 = solve_relative(1.0, 0, soft)[0][0]
soft_1 = solve_relative(1.0, 1, soft)[0][0]
shift_thick = soft_0 - levels[0]
first_order_soft = np.sum(prob_r * (soft(r) - 1 / r))
assert shift_thick < 0 and shift_thick <= first_order_soft + 1e-6

# Lateral potential that flattens at the barrier height (Gaussian profile).
depth = (offset - e_vertical) / ha
flattening = depth * (1 - np.exp(-rho2 / (2 * depth))) - rho2 / 2
shift_flat = 2 * one_electron_mean(flattening)

# Heavier in-plane mass from band nonparabolicity, potentials held fixed.
mass_gain = 2 * (1 - mass) ** 2 * e_vertical / band_gap
mu = 1 + mass_gain
heavy = (np.sqrt(mu) + solve_relative(np.sqrt(mu), 0,
                                      lambda r: mu / r)[0][0]) / mu
shift_mass = heavy - total
assert abs(shift_mass + mass_gain * (0.5 + kin_rel)) < mass_gain**2

# Barrier dielectric constant used everywhere: a limiting estimate.
ratio = eps / eps_barrier
shift_eps = solve_relative(1.0, 0, lambda r: ratio / r)[0][0] - levels[0]
assert 0 < shift_eps < (ratio - 1) * mean_inv

# Elliptical dot: first-order splitting of the m = +1, -1 triplet pair.
r2_triplet = np.sum(weight_1 * u_1**2 * r_1**2)
cos_part = np.mean(np.cos(angle)**2 * np.cos(2 * angle)) / np.mean(np.cos(angle)**2)
sin_part = np.mean(np.sin(angle)**2 * np.cos(2 * angle)) / np.mean(np.sin(angle)**2)
split = stiffness_asym / 4 * r2_triplet * (cos_part - sin_part)

# Tunnelling of the second electron and thermal population of the triplet.
removal = total - 1.0  # two-electron energy minus one-electron energy
kappa = np.sqrt((offset - e_vertical - removal * ha) / kin_unit)
tunnel = np.exp(-2 * kappa * barrier_width)
k_b = const.k / const.e * 1e3


def triplet_weight(temperature):
    return 6 * np.exp(-gap * ha / (k_b * temperature))


print(f"Matched slope, omega, E_rel: {matches[0][a_s]}, {matches[0][w_s]}, {matches[0][e_s]}")
print(f"Largest local-energy error: {local_error:.1e} Ha*")
print(f"Relative energy, diagonalized: {levels[0]:.6f} Ha*")
print(f"Total singlet energy: {total:.6f} Ha*")
print(f"Relative energy, m=1: {levels_1[0]:.5f} Ha*")
print(f"Relative energy, m=2: {levels_2[0]:.5f} Ha*")
print(f"Singlet-triplet gap: {gap:.5f} Ha*")
print(f"First-order total energy: {2 + free_inv:.5f} Ha*")
print(f"Radial norm N: {norm:.5f}")
print(f"Mean 1/r (repulsion): {mean_inv:.5f} Ha*")
print(f"Relative kinetic energy: {kin_rel:.5f} Ha*")
print(f"Relative confinement energy: {mean_r2 / 4:.5f} Ha*")
print(f"Mean separation: {mean_r:.5f} a*")
print(f"Mean separation, no repulsion: {free_r:.5f} a*")
print(f"Mean r^2: {mean_r2:.5f} a*^2")
print(f"Contact density / free value: {contact:.5f}")
print(f"Identity test, both sides: {left:.6f}, {right:.6f}")
print(f"dE/domega, numerical: {derivative:.4f}")
print(f"Mean r1^2 + r2^2: {2 * mean_rho2:.4f} a*^2")
print(f"Input mass: {mass} m_e; dielectric constant: {eps}")
print(f"Input height: {height} nm; band offset: {offset} meV")
print(f"Input band gap: {band_gap} meV; barrier eps: {eps_barrier}")
print(f"Effective hartree = hbar omega: {ha:.3f} meV")
print(f"Effective bohr: {length:.3f} nm")
print(f"Total singlet energy: {total * ha:.2f} meV")
print(f"Energy without repulsion: {2 * ha:.2f} meV")
print(f"Mean repulsion: {mean_inv * ha:.2f} meV")
print(f"Singlet-triplet gap: {gap * ha:.2f} meV")
print(f"Mean separation: {mean_r * length:.2f} nm")
print(f"RMS distance from dot centre: {np.sqrt(mean_rho2) * length:.2f} nm")
print(f"Vertical ground level: {e_vertical:.1f} meV")
print(f"Vertical level spacing: {well_levels[1] - well_levels[0]:.1f} meV")
print(f"Shift, finite thickness: {shift_thick * ha:.2f} meV")
print(f"Gap with finite thickness: {(soft_1 - soft_0) * ha:.2f} meV")
print(f"Shift, flattening potential: {shift_flat * ha:.2f} meV")
print(f"In-plane mass increase: {100 * mass_gain:.1f} %")
print(f"Shift, heavier mass: {shift_mass * ha:.2f} meV")
print(f"Shift, barrier eps (limit): {shift_eps * ha:.2f} meV")
print(f"Shift, hbar omega -10%: {(total_energy(0.9) - total) * ha:.2f} meV")
print(f"Shift, hbar omega +10%: {(total_energy(1.1) - total) * ha:.2f} meV")
print(f"Stiffness asymmetry: +/-{100 * stiffness_asym:.0f} %")
print(f"Triplet pair splitting: {split * ha:.2f} meV")
print(f"Second-electron addition energy: {removal * ha:.2f} meV")
print(f"Amplitude decay length in barrier: {1 / kappa:.2f} nm")
print(f"Tunnelling factor, {barrier_width:.0f} nm barrier: {tunnel:.1e}")
print(f"Thermal energy, 4.2 K and 77 K: {k_b * 4.2:.3f}, {k_b * 77:.3f} meV")
print(f"Triplet/singlet population, 4.2 K: {triplet_weight(4.2):.1e}")
print(f"Triplet/singlet population, 77 K: {triplet_weight(77.0):.2f}")
print("all assertions hold")
```

Printed output:

```
Matched slope, omega, E_rel: 1, 1, 2
Largest local-energy error: 6.6e-06 Ha*
Relative energy, diagonalized: 2.000000 Ha*
Total singlet energy: 3.000000 Ha*
Relative energy, m=1: 2.59650 Ha*
Relative energy, m=2: 3.45929 Ha*
Singlet-triplet gap: 0.59650 Ha*
First-order total energy: 3.25331 Ha*
Radial norm N: 5.50663
Mean 1/r (repulsion): 0.81840 Ha*
Relative kinetic energy: 0.38620 Ha*
Relative confinement energy: 0.79540 Ha*
Mean separation: 1.63680 a*
Mean separation, no repulsion: 1.25331 a*
Mean r^2: 3.18160 a*^2
Contact density / free value: 0.18160
Identity test, both sides: 0.366652, 0.366652
dE/domega, numerical: 2.5908
Mean r1^2 + r2^2: 2.5908 a*^2
Input mass: 0.067 m_e; dielectric constant: 12.9
Input height: 7.0 nm; band offset: 250.0 meV
Input band gap: 1520.0 meV; barrier eps: 12.0
Effective hartree = hbar omega: 10.956 meV
Effective bohr: 10.189 nm
Total singlet energy: 32.87 meV
Energy without repulsion: 21.91 meV
Mean repulsion: 8.97 meV
Singlet-triplet gap: 6.54 meV
Mean separation: 16.68 nm
RMS distance from dot centre: 11.60 nm
Vertical ground level: 54.6 meV
Vertical level spacing: 141.5 meV
Shift, finite thickness: -0.73 meV
Gap with finite thickness: 7.14 meV
Shift, flattening potential: -0.47 meV
In-plane mass increase: 6.3 %
Shift, heavier mass: -0.58 meV
Shift, barrier eps (limit): 0.66 meV
Shift, hbar omega -10%: -2.85 meV
Shift, hbar omega +10%: 2.82 meV
Stiffness asymmetry: +/-10 %
Triplet pair splitting: 1.27 meV
Second-electron addition energy: 21.91 meV
Amplitude decay length in barrier: 1.81 nm
Tunnelling factor, 20 nm barrier: 2.5e-10
Thermal energy, 4.2 K and 77 K: 0.362, 6.635 meV
Triplet/singlet population, 4.2 K: 8.6e-08
Triplet/singlet population, 77 K: 2.24
all assertions hold
```
